# Splitting Polar Hafnia's Displacements into Zone-Centre and X-Point Parts: a program that tests the result

```python
"""Result under test: the displacements u of polar hafnia (Pca2_1, 12 atoms)
from fluorite split orthogonally into Gamma and three X components,
    U_k(s) = (1/4) sum_t chi_k(t) u(s,t),   A_k^2 = 4 sum_s |U_k(s)|^2,
and, once the mean displacement is removed, sum_k A_k^2 = sum |u|^2.
s: sublattice (Hf, O_A, O_B); t: face-centring translation; chi: +1 or -1.
Lengths are in pm unless a label says otherwise. Coordinates are fractional.
The example uses round model coordinates, not a relaxed or measured structure.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import linear_sum_assignment, minimize

rng = np.random.default_rng(7)
T = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
BASIS = np.array([[0, 0, 0], [.25, .25, .25], [.75, .75, .75]])
SITES = (BASIS[:, None] + T[None]).reshape(12, 3)
K = np.array([[0, 0, 0], [1, 0, 0], [0, 1, 0], [0, 0, 1]])
NAMES = ["Gamma", "X_x", "X_y", "X_z"]
CHI = np.rint(np.cos(2 * np.pi * K @ T.T))
SPECIES = np.array([0] * 4 + [1] * 8)


def orbit(p):
    """Four equivalent positions of the general site of Pca2_1."""
    x, y, z = p
    return np.array([[x, y, z], [-x, -y, z + .5],
                     [x + .5, -y, z], [.5 - x, y, z + .5]])


def structure(generators):
    return np.vstack([orbit(p) for p in generators])


def match(frac, species, edges, start=0):
    """Match atoms to fluorite sites; return mean-free displacements."""
    origin = frac[np.flatnonzero(species == 0)[start]].copy()
    for _ in range(30):
        d = frac[:, None] - origin - SITES[None]
        d -= np.rint(d)
        cost = ((d * edges) ** 2).sum(-1)
        cost[species[:, None] != SPECIES[None]] = 1e12
        atom, site = linear_sum_assignment(cost)
        disp = np.zeros((12, 3))
        disp[site] = d[atom, site]
        mean = disp.mean(0)
        if np.abs(mean).max() < 1e-13:
            return (disp * edges).reshape(3, 4, 3)
        origin += mean
    raise RuntimeError("site matching did not settle")


def project(u):
    return np.einsum("kt,...stc->...ksc", CHI, u) / 4


def amp2(u):
    return 4 * (project(u) ** 2).sum((-1, -2))


# Round model input: generating Hf, O1 and O2, and their fluorite sites
edges = np.array([525., 500., 505.])
ideal = np.array([[0, .25, .25], [.25, 0, 0], [.25, .5, 0]])
polar = np.array([[-.03, .27, .25], [.36, -.07, -.11], [.23, .46, 0]])
frac = structure(polar)
raw = (frac - structure(ideal)) * edges
shift = raw.mean(0)
u = match(frac, SPECIES, edges)
U, A2 = project(u), amp2(u)
total2 = (u ** 2).sum()

# Sum rule against atom-by-atom displacements, and exact reconstruction
assert np.isclose(A2.sum(), (raw ** 2).sum() - 12 * shift @ shift, rtol=1e-10)
assert np.allclose(np.einsum("kt,ksc->stc", CHI, U), u, atol=1e-9)

# Eigenspaces of translation operators built from site geometry
perms = []
for t in T[1:3]:
    gap = SITES[:, None] - SITES[None] - t
    gap -= np.rint(gap)
    perms.append((np.abs(gap).max(-1) < 1e-9).astype(float))
values, vectors = np.linalg.eigh(perms[0] + 2 * perms[1])
for k, eigenvalue in enumerate([3, -1, 1, -3]):
    v = vectors[:, np.abs(values - eigenvalue) < 1e-8]
    assert v.shape[1] == 3
    assert np.isclose(((v.T @ u.reshape(12, 3)) ** 2).sum(), A2[k], rtol=1e-9)

# Fourier sum in a doubled supercell: no other wave vector carries weight
cells = np.array(list(np.ndindex(2, 2, 2)))
R = (cells[:, None] + T[None]).reshape(32, 3)
field = np.tile(u, (1, 8, 1))
waves = np.array(list(np.ndindex(4, 4, 4))) / 2
F = np.einsum("kr,src->ksc", np.exp(-2j * np.pi * waves @ R.T), field) / 32
power = 4 * (np.abs(F) ** 2).sum((1, 2))
integer = np.all(waves == np.rint(waves), axis=1)
assert power[~integer].max() < 1e-15 * total2
assert np.isclose(power[integer].sum(), 2 * total2)
for k in range(4):
    where = np.flatnonzero((waves == K[k]).all(1))[0]
    assert np.isclose(power[where], A2[k])

# The mean is the minimizing shift; X parts do not feel any shift
fit = minimize(lambda d: ((raw - d) ** 2).sum(), [9., -7., 4.])
assert np.allclose(fit.x, shift, atol=1e-3)
trial = np.array([11., -5., 8.])
moved = amp2(u + trial)
assert np.allclose(moved[1:], A2[1:])
assert np.isclose(moved[0], A2[0] + 12 * trial @ trial)

# Arbitrary origin, atom order and starting Hf leave amplitudes unchanged
for trial_number in range(20):
    order = rng.permutation(12)
    test_u = match((frac + rng.random(3))[order], SPECIES[order],
                   edges, trial_number % 4)
    assert np.allclose(amp2(test_u), A2, rtol=1e-9)

# Polar and antiphase parts of a completely general Gamma field
general = rng.normal(size=(3, 4, 3))
general -= general.mean((0, 1))
h, oa, ob = project(general)[0]
assert np.isclose(amp2(general)[0], 6 * h @ h + 2 * ((oa - ob) ** 2).sum())
assert np.isclose(amp2(general).sum(), (general ** 2).sum())


def closed_form(q):
    """Squared amplitudes from generating fractional displacements q."""
    (hx, hy, hz), (x1, y1, z1), (x2, y2, z2) = q
    a, b, c = edges
    return np.array([
        2 / 3 * c**2 * (z1 + z2 - 2 * hz)**2,
        2 * a**2 * (x1 - x2)**2 + 2 * b**2 * (y1 + y2)**2,
        2 * c**2 * (z1 - z2)**2 + 4 * b**2 * hy**2,
        2 * a**2 * (x1 + x2)**2 + 2 * b**2 * (y1 - y2)**2
        + 4 * a**2 * hx**2])


samples = []
for _ in range(40):
    q = rng.uniform(-.04, .04, (3, 3))
    w = match(structure(ideal + q), SPECIES, edges)
    W = project(w)
    assert np.allclose(amp2(w), closed_form(q), atol=1e-7)
    assert np.allclose(W[0, 1], W[0, 2], atol=1e-9)
    assert np.allclose(W[0, :, :2], 0, atol=1e-9)
    samples.append(W)
samples = np.array(samples)
ranks = [np.linalg.matrix_rank(samples[:, k].reshape(40, 9), tol=1e-6)
         for k in range(4)]
full_rank = np.linalg.matrix_rank(samples.reshape(40, 36), tol=1e-6)
assert ranks == [1, 2, 2, 3] and full_rank == 8
assert np.all(CHI[1] * CHI[2] * CHI[3] == 1)

# Other shift conventions
masses = np.where(SPECIES == 0, 178.49, 15.999)
flat = u.reshape(12, 3)
pinned = amp2(u - flat[:4].mean(0))
com = amp2(u - np.average(flat, axis=0, weights=masses))
assert np.isclose(pinned[0], 3 * A2[0])
assert A2[0] < com[0] < pinned[0]

# Coordination of the model structure
images = np.array(list(np.ndindex(3, 3, 3))) - 1
bonds = []
for hf in frac[:4]:
    vec = (frac[4:, None] + images[None] - hf) * edges
    bonds.append(np.sort(np.linalg.norm(vec, axis=-1).ravel())[:8])
bonds = np.array(bonds)
assert bonds[:, 7].min() - bonds[:, 6].max() > 50

# Linear polarization from isotropic effective charges
charge_o = -2.5
charges = np.where(SPECIES == 0, -2 * charge_o, charge_o)
volume = edges.prod()
to_uc = const.e * 1e-12 / (volume * 1e-36) * 100
P_atoms = to_uc * charges @ raw
P_gamma = to_uc * 8 * charge_o * ((U[0, 1] + U[0, 2]) / 2 - U[0, 0])
assert np.allclose(P_atoms, P_gamma, atol=1e-8)

# Sizes of neglected effects
cubic = volume ** (1 / 3)
strain = 100 * (edges / cubic - 1)
A_cubic = np.sqrt(amp2(match(frac, SPECIES, np.full(3, cubic))))
rounded = np.array([np.sqrt(amp2(match(structure(
    polar + rng.uniform(-.005, .005, (3, 3))), SPECIES, edges)))
    for _ in range(1000)])
wrong = raw.copy()
wrong[4:8, 2] += edges[2] / 2
wrong -= wrong.mean(0)
wrong_total = np.sqrt((wrong ** 2).sum())
assert wrong_total > np.sqrt(total2)
temperature, phonon_mev = 300., 40.
quantum = phonon_mev * 1e-3 * const.e
mass_o = 15.999 * const.atomic_mass
sigma2 = (const.hbar**2 / (2 * mass_o * quantum)
          / np.tanh(quantum / (2 * const.k * temperature))) * 1e24
noise = rng.normal(scale=np.sqrt(sigma2), size=(20000, 3, 4, 3))
noise -= noise.mean((1, 2), keepdims=True)
excess = ((amp2(u + noise) + amp2(u - noise)) / 2).mean(0) - A2
expected = sigma2 * np.array([6, 9, 9, 9])
# Each snapshot is a single 12-atom cell, with the O mass used for Hf too.
# Sampling error is below one percent for this number of draws
assert np.allclose(excess, expected, rtol=.03)

A = np.sqrt(A2)
print("cell edges a b c (nm):", np.round(edges / 1000, 4))
for name, p, q in zip(["Hf", "O1", "O2"], polar, ideal):
    print(f"{name} model / fluorite (fractional):", p, "/", q)
print("Hf-O shortest, 7th, 8th (pm):", np.round(bonds[0, [0, 6, 7]], 1))
print("removed mean shift x y z (pm):", np.round(shift, 3) + 0.)
print("translations t (fractional):", T.tolist())
print("sample O_A u_x at those t (pm):", np.round(u[1, :, 0], 3) + 0.)
print("sample O_A U_x for Gamma,Xx,Xy,Xz (pm):",
      np.round(U[:, 1, 0], 3) + 0.)
print("Gamma z parts Hf,O_A,O_B (pm):", np.round(U[0, :, 2], 3))
for k, name in enumerate(NAMES):
    print(f"{name}: A={A[k]:.2f} pm, A^2={A2[k]:.1f} pm^2, "
          f"share={100 * A2[k] / total2:.2f} %")
for k, name in enumerate(NAMES):
    hf_part = 2 * np.abs(U[k, 0])
    o_part = 2 * np.sqrt((U[k, 1:] ** 2).sum(0))
    print(f"{name} amplitude Hf xyz | O xyz (pm):",
          np.round(hf_part, 2), "|", np.round(o_part, 2))
print(f"sum of four A^2 (pm^2): {A2.sum():.1f}")
print(f"direct total squared (pm^2): {total2:.1f}")
print(f"total amplitude (pm): {np.sqrt(total2):.2f}")
print(f"squared total before shift removal (pm^2): {(raw**2).sum():.1f}")
print(f"squared shift part 12 d^2 (pm^2): {12 * shift @ shift:.1f}")
print(f"Gamma A, mean removed (pm): {A[0]:.2f}")
print(f"Gamma A, centre of mass fixed (pm): {np.sqrt(com[0]):.2f}")
print(f"Gamma A, Hf mean fixed (pm): {np.sqrt(pinned[0]):.2f}")
print("free amplitudes Gamma,Xx,Xy,Xz (count):", [int(r) for r in ranks])
print(f"effective charges Hf, O (e): {-2 * charge_o}, {charge_o}")
print(f"cell volume (nm^3): {volume * 1e-9:.5f}")
print(f"linear polarization along z (uC/cm2): {P_gamma[2]:.1f}")
print(f"cubic comparison edge (nm): {cubic / 1000:.5f}")
print("strain along a b c (%):", np.round(strain, 2))
print("A with cubic edge, Gamma,Xx,Xy,Xz (pm):", np.round(A_cubic, 2))
print("coordinate rounding half-width (fractional): 0.005")
print("sampled rounding spread (1 s.d.) of four A (pm):",
      np.round(rounded.std(0), 1))
print(f"total A with O1 sites half an edge too low along c (pm): {wrong_total:.1f}")
print(f"temperature (K): {temperature:.0f}")
print(f"Einstein energy (meV): {phonon_mev:.0f}")
print(f"thermal rms per coordinate, O mass for all atoms (pm): {np.sqrt(sigma2):.2f}")
print("thermal excess formula, Gamma and each X (pm^2):",
      np.round(expected[:2], 1))
print("thermal excess sampled, four A^2 (pm^2):", np.round(excess, 1))
print("thermal excess / static A^2 (%):", np.round(100 * expected / A2, 1))
print("done: every assertion held")
```

Running it gives:

```
cell edges a b c (nm): [0.525 0.5   0.505]
Hf model / fluorite (fractional): [-0.03  0.27  0.25] / [0.   0.25 0.25]
O1 model / fluorite (fractional): [ 0.36 -0.07 -0.11] / [0.25 0.   0.  ]
O2 model / fluorite (fractional): [0.23 0.46 0.  ] / [0.25 0.5  0.  ]
Hf-O shortest, 7th, 8th (pm): [204.6 223.7 322.3]
removed mean shift x y z (pm): [  0.      0.    -18.517]
translations t (fractional): [[0.0, 0.0, 0.0], [0.0, 0.5, 0.5], [0.5, 0.0, 0.5], [0.5, 0.5, 0.0]]
sample O_A u_x at those t (pm): [ 10.5   57.75 -10.5  -57.75]
sample O_A U_x for Gamma,Xx,Xy,Xz (pm): [  0.     34.125   0.    -23.625]
Gamma z parts Hf,O_A,O_B (pm): [18.517 -9.258 -9.258]
Gamma: A=45.36 pm, A^2=2057.2 pm^2, share=6.88 %
X_x: A=123.96 pm, A^2=15366.1 pm^2, share=51.39 %
X_y: A=81.07 pm, A^2=6571.6 pm^2, share=21.98 %
X_z: A=76.86 pm, A^2=5907.4 pm^2, share=19.76 %
Gamma amplitude Hf xyz | O xyz (pm): [ 0.    0.   37.03] | [ 0.    0.   26.19]
X_x amplitude Hf xyz | O xyz (pm): [0. 0. 0.] | [96.52 77.78  0.  ]
X_y amplitude Hf xyz | O xyz (pm): [ 0. 20.  0.] | [ 0.    0.   78.56]
X_z amplitude Hf xyz | O xyz (pm): [31.5  0.   0. ] | [66.82 21.21  0.  ]
sum of four A^2 (pm^2): 29902.3
direct total squared (pm^2): 29902.3
total amplitude (pm): 172.92
squared total before shift removal (pm^2): 34016.7
squared shift part 12 d^2 (pm^2): 4114.4
Gamma A, mean removed (pm): 45.36
Gamma A, centre of mass fixed (pm): 67.15
Gamma A, Hf mean fixed (pm): 78.56
free amplitudes Gamma,Xx,Xy,Xz (count): [1, 2, 2, 3]
effective charges Hf, O (e): 5.0, -2.5
cell volume (nm^3): 0.13256
linear polarization along z (uC/cm2): 67.1
cubic comparison edge (nm): 0.50989
strain along a b c (%): [ 2.96 -1.94 -0.96]
A with cubic edge, Gamma,Xx,Xy,Xz (pm): [ 45.8  122.8   81.9   74.94]
coordinate rounding half-width (fractional): 0.005
sampled rounding spread (1 s.d.) of four A (pm): [2.9 3.  3.  3. ]
total A with O1 sites half an edge too low along c (pm): 353.7
temperature (K): 300
Einstein energy (meV): 40
thermal rms per coordinate, O mass for all atoms (pm): 7.09
thermal excess formula, Gamma and each X (pm^2): [301.9 452.9]
thermal excess sampled, four A^2 (pm^2): [302.1 452.  452.5 452.5]
thermal excess / static A^2 (%): [14.7  2.9  6.9  7.7]
done: every assertion held
```
